# Why a large on-off ratio does not guarantee low static power: a program that tests the result

```python
"""
Result under test: the sweep on-off ratio of a p-channel oxide transistor
does not limit the static power of a complementary inverter. With input high
the p-channel device has V_GS = 0 and, if its threshold V_T > 0, it conducts.

Closed form: I = K[(us^2-ud^2)/2 + us-ud] + V_SD/R_leak,
K = mobility*C*(W/L)*a^2, a = n*k*T/q, u + ln(u) = (V_T-V_GS-V)/a.
V is 0 at the source and V_SD at the drain; u = hole charge/(C*a).
The n-channel device obeys the same law with overdrive V_GS-V_T.
Quantities are in SI units unless rescaled for an integration; potentials are in volts.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import wrightomega

q = sc.e
T0 = 300.0
phi = sc.k * T0 / q
VDD = 5.0
t_ox, kappa = 50e-9, 8.0
C = kappa * sc.epsilon_0 / t_ox
Device = namedtuple("Device", "mobility aspect swing leak")
P = Device(1e-4, 5.0, 0.5, 1e10)
N = Device(10e-4, 1.0, 0.2, 1e12)
VTN = 1.0
length = 10e-6
width_p = P.aspect * length
film = 10e-9
eps_film = 15 * sc.epsilon_0
C_load = 1e-12


def current(dev, overdrive, vds, T=T0, leakage=True):
    a = dev.swing / np.log(10) * T / T0
    us = wrightomega(overdrive / a)
    ud = wrightomega((overdrive - vds) / a)
    K = dev.mobility * C * dev.aspect * a**2
    result = K * ((us**2 - ud**2) / 2 + us - ud)
    return result + (vds / dev.leak if leakage else 0.0)


def close(x, y, rtol):
    assert np.isclose(x, y, rtol=rtol, atol=0), (x, y)


# Direct electrostatics: solve Gauss's law for the band bending.
a_p = P.swing / np.log(10)
n_p = a_p / phi
C_trap = (n_p - 1) * C
Q0 = q * 1e22 * film
V0 = -1.0 + a_p * np.log(C * a_p / Q0)
extra_acceptors = 3.0 * C / q


def direct_charge(vgs, V, acceptors, reference=V0):
    def imbalance(y):
        holes = Q0 * np.exp(y / phi)
        film_charge = holes - q * acceptors + C_trap * y
        return C * (reference - vgs - V - y) - film_charge
    y = brentq(imbalance, -5, 2, xtol=1e-14)
    return Q0 * np.exp(y / phi), V + y


def direct_current(vgs, vsd, acceptors, reference=V0):
    integral = quad(lambda V: direct_charge(vgs, V, acceptors, reference)[0],
                    0, vsd, epsabs=0, epsrel=1e-8, limit=100)[0]
    return P.mobility * P.aspect * integral


for acceptors, vt in ((0.0, -1.0), (extra_acceptors, 2.0)):
    for vgs in (-5.0, 0.0, 3.0):
        close(direct_current(vgs, VDD, acceptors),
              current(P, vt - vgs, VDD, leakage=False), 1e-6)

# Drift plus diffusion equals the quasi-Fermi-gradient current.
h = 1e-4
Qm, sm = direct_charge(0, 0.7 - h, extra_acceptors)
Qc, _ = direct_charge(0, 0.7, extra_acceptors)
Qp, sp = direct_charge(0, 0.7 + h, extra_acceptors)
close(Qc * (sp - sm) / (2*h) - phi * (Qp - Qm) / (2*h), Qc, 1e-5)

# The tail slope follows from the direct solution.
decades = np.log10(direct_current(2.0, VDD, 0)
                   / direct_current(2.5, VDD, 0))
close(0.5 / decades, P.swing, 1e-4)

# Moving threshold and sweep together preserves the ratio.
def direct_total(vgs, acceptors):
    return direct_current(vgs, VDD, acceptors) + VDD / P.leak


ratio_high = (direct_total(-10, extra_acceptors)
              / direct_total(10, extra_acceptors))
ratio_low = direct_total(-13, 0) / direct_total(7, 0)
close(ratio_high, ratio_low, 1e-6)

# Threshold needed to make channel current equal to leakage.
target = VDD / P.leak
K_p = P.mobility * C * P.aspect * a_p**2
u_target = np.sqrt(1 + 2 * target / K_p) - 1
vt_target = a_p * (u_target + np.log(u_target))
close(direct_current(0, VDD, 0, V0 + vt_target + 1), target, 1e-6)

# Square-law limit of the useful ratio, approached with a sharp tail.
sharp = P._replace(swing=1e-4, leak=np.inf)
square_ratio = (1 + VDD / 2.0)**2 - 1
close(current(sharp, 7, VDD) / current(sharp, 2, VDD),
      square_ratio, 0.005)


def output_voltage(vt, vin):
    return brentq(lambda v: current(P, vt - (vin-VDD), VDD-v)
                  - current(N, vin-VTN, v), 0, VDD, xtol=1e-13)


def inverter(vt):
    vol, voh = output_voltage(vt, VDD), output_voltage(vt, 0)
    ih = current(P, vt, VDD-vol)
    il = current(P, vt+VDD, VDD-voh)
    # Near VOH use the pull-down current to avoid subtraction error.
    il_n = current(N, -VTN, voh)
    close(il, il_n, 1e-3)
    return vol, voh, ih, il_n


def transient(vt, vin, start):
    def rate(t, y):
        ip = current(P, vt-(vin-VDD), VDD-y[0])
        i_n = current(N, vin-VTN, y[0])
        return [(ip-i_n) * 1e-6 / C_load, ip * 1e-6 / C_load]
    sol = solve_ivp(rate, (0, 30), [start, 0], method="LSODA",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[:, -1]


vol2, voh2, ih2, il2 = inverter(2.0)
fall = transient(2.0, VDD, VDD)
close(fall[0], vol2, 1e-5)
close(current(P, 2.0, VDD-fall[0]), ih2, 1e-5)
rise = transient(2.0, 0, vol2)
close(rise[1], voh2-vol2, 2e-4)  # allows the small n-channel leakage

# Finite film thickness, acceptors at the interface: holes obey Poisson's equation across the film.
def thick_charge(drive):
    unit = 2 * eps_film * phi / film
    def mismatch(theta):
        Q = unit * theta * np.tan(theta)
        return (Q/C + a_p*np.log(Q/(C*a_p))
                + a_p*np.log(2*theta/np.sin(2*theta)) - drive)
    theta = brentq(mismatch, 1e-10, np.pi/2-1e-7, xtol=1e-14)
    return unit * theta * np.tan(theta), theta


Q_thick, theta = thick_charge(2.0)
profile = solve_ivp(lambda x, y: [y[1], 2*theta**2*np.exp(y[0])],
                    (0, 1), [0, 0], rtol=1e-10, atol=1e-12)
close(profile.y[0, -1], -2*np.log(np.cos(theta)), 1e-6)
close(profile.y[1, -1], 2*theta*np.tan(theta), 1e-6)
thick_I = P.mobility * P.aspect * quad(
    lambda V: thick_charge(2.0-V)[0], 0, VDD,
    epsabs=0, epsrel=1e-7)[0] + VDD/P.leak

# Contact resistance at both ends; 1 kohm cm is a rough input.
R_contact = 10.0 / width_p
I0 = current(P, 2.0, VDD)
contact_I = brentq(lambda i: current(P, 2-i*R_contact,
                                   VDD-2*i*R_contact)-i,
                   0, I0, xtol=1e-17)
assert min(thick_I, contact_I) > 100 * VDD/P.leak

# Fermi statistics at the most populated plane of the film: a rough gate shift
# for the +2 V device at V_GS = 0, source end, with a hole mass of m_e.
# The shift is larger at more negative gate voltage.
p_back = 2*eps_film*phi*theta**2/(q*film**2)
p_surface = p_back / np.cos(theta)**2
N_valence = 2*(2*np.pi*sc.m_e*sc.k*T0/sc.h**2)**1.5


def fermi_density(eta):
    # Substitution energy = z^2 removes the square-root endpoint.
    return 4/np.sqrt(np.pi)*quad(
        lambda z: z*z/(1+np.exp(z*z-eta)), 0, 8)[0]


eta = brentq(lambda x: fermi_density(x)-p_surface/N_valence, -12, 5)
fermi_shift = a_p * (eta-np.log(p_surface/N_valence))

# Tunnelling at the source end for the largest gate voltage, with a generous attempt rate.
field = 10.0/t_ox
barrier, tunnel_mass, attempt = 2.5, 0.3*sc.m_e, 1e15
exponent = 2*quad(lambda x: np.sqrt(max(0, 2*tunnel_mass*q
                    *(barrier-field*x*1e-9)))/sc.hbar*1e-9,
                  0, barrier/field*1e9)[0]
close(exponent, 4*np.sqrt(2*tunnel_mass*q)*barrier**1.5
      / (3*sc.hbar*field), 1e-6)
tunnel_I = C*10*width_p*length*attempt*np.exp(-exponent)
assert tunnel_I < 1e-6*VDD/P.leak

print(f"Supply {VDD:.1f} V; temperature {T0:.0f} K; load {C_load*1e12:.1f} pF")
print(f"Oxide: {t_ox*1e9:.0f} nm, relative permittivity {kappa:.1f}")
print(f"Gate capacitance: {C*1e5:.1f} nF/cm2")
for name, dev in (("p", P), ("n", N)):
    print(f"{name}: mobility {dev.mobility*1e4:.1f} cm2/Vs, W/L {dev.aspect:.1f}")
    print(f"{name}: swing {dev.swing:.2f} V/decade, leak {dev.leak/1e9:.0f} Gohm")
print(f"n threshold: {VTN:.1f} V; channel length {length*1e6:.0f} um")
print(f"p slope factor n: {n_p:.2f}; a: {a_p:.4f} V; K: {K_p*1e9:.2f} nA")
print(f"p trap density: {C_trap/q*1e-4:.2e} /(cm2 eV)")
print(f"Interface acceptors for +3 V shift: {extra_acceptors*1e-4:.2e} /cm2")
print(f"Interface density divided by 10 nm film thickness: {extra_acceptors/film*1e-6:.2e} /cm3")
print("Sweep: V_GS -10 to +10 V at V_SD 5 V")

summary = {}
sweep = np.linspace(-10, 10, 401)
for vt in (2.0, 0.0, -1.0):
    values = current(P, vt-sweep, VDD)
    ratio = values.max()/values.min()
    zero, drive = current(P, vt, VDD), current(P, vt+VDD, VDD)
    vol, voh, ih, il = inverter(vt)
    summary[vt] = (ratio, VDD*ih)
    print(f"V_T {vt:+.1f} V: sweep ratio {ratio:.3e}")
    print(f"  sweep maximum {values.max()*1e6:.2f} uA, minimum {values.min()*1e9:.3f} nA")
    print(f"  I(0) {zero*1e9:.3f} nA, I(-5 V) {drive*1e6:.3f} uA")
    print(f"  useful ratio {drive/zero:.2f}; V_OL {vol*1e3:.4f} mV")
    print(f"  input-high current {ih*1e9:.3f} nA, power {VDD*ih*1e9:.2f} nW")
    print(f"  input-low power {VDD*il*1e12:.2f} pW")
    if vt == 2.0:
        average = VDD*(ih+il)/2
        energy = C_load*VDD*(voh-vol)
        print(f"  average power {average*1e6:.3f} uW; 1000 gates {average*1e6:.3f} mW")
        print(f"  charging energy {energy*1e12:.2f} pJ; equal-power frequency {average/energy/1e3:.1f} kHz")
        print(f"  power wrongly inferred from sweep minimum {VDD*values.min()*1e9:.2f} nW")

assert summary[2.0][0] > summary[-1.0][0]
assert summary[2.0][1] > 100*summary[-1.0][1]
print(f"Power ratio, V_T +2 to -1 V: {summary[2.0][1]/summary[-1.0][1]:.0f}")
print(f"Square-law I(0), V_T +2 V: {P.mobility*C*P.aspect*2e6:.3f} uA")
print(f"Square-law useful ratio: {square_ratio:.2f}")
print(f"V_T for channel current equal to leak: {vt_target:.3f} V")
print(f"Film thickness {film*1e9:.0f} nm, permittivity 15: I(0) {thick_I*1e6:.3f} uA")
print(f"Contact {R_contact/1e3:.0f} kohm each: I(0) {contact_I*1e6:.3f} uA")
print(f"Surface holes {p_surface*1e-6:.2e} /cm3; Fermi gate shift {fermi_shift*1e3:.1f} mV")
for vt in (2.0, -1.0):
    # Mobility and leakage resistance also keep their 300 K values here.
    print(f"350 K, fixed V_T {vt:+.1f} V: I(0) {current(P, vt, VDD, 350)*1e9:.3f} nA")
print(f"Drift of V_T from -1.0 to -0.5 V: I(0) {current(P, -0.5, VDD)*1e9:.3f} nA")
print(f"Gate field: 5 V {VDD/t_ox/1e8:.1f}, 10 V {field/1e8:.1f} MV/cm")
print(f"Tunnel barrier {barrier:.1f} eV, mass 0.3 m_e, attempt {attempt:.0e} /s")
print(f"Tunnel exponent {exponent:.1f}; current estimate {tunnel_I:.1e} A")
print("ALL CHECKS PASSED")
```

Printed output:

```
Supply 5.0 V; temperature 300 K; load 1.0 pF
Oxide: 50 nm, relative permittivity 8.0
Gate capacitance: 141.7 nF/cm2
p: mobility 1.0 cm2/Vs, W/L 5.0
p: swing 0.50 V/decade, leak 10 Gohm
n: mobility 10.0 cm2/Vs, W/L 1.0
n: swing 0.20 V/decade, leak 1000 Gohm
n threshold: 1.0 V; channel length 10 um
p slope factor n: 8.40; a: 0.2171 V; K: 33.40 nA
p trap density: 6.54e+12 /(cm2 eV)
Interface acceptors for +3 V shift: 2.65e+12 /cm2
Interface density divided by 10 nm film thickness: 2.65e+18 /cm3
Sweep: V_GS -10 to +10 V at V_SD 5 V
V_T +2.0 V: sweep ratio 6.164e+04
  sweep maximum 30.82 uA, minimum 0.500 nA
  I(0) 1115.449 nA, I(-5 V) 13.772 uA
  useful ratio 12.35; V_OL 220.7372 mV
  input-high current 1115.427 nA, power 5577.14 nW
  input-low power 25.53 pW
  average power 2.789 uW; 1000 gates 2.789 mW
  charging energy 23.90 pJ; equal-power frequency 116.7 kHz
  power wrongly inferred from sweep minimum 2.50 nW
V_T +0.0 V: sweep ratio 4.787e+04
  sweep maximum 23.94 uA, minimum 0.500 nA
  I(0) 24.814 nA, I(-5 V) 7.344 uA
  useful ratio 295.97; V_OL 4.7695 mV
  input-high current 24.814 nA, power 124.07 nW
  input-low power 25.53 pW
V_T -1.0 V: sweep ratio 4.104e+04
  sweep maximum 20.52 uA, minimum 0.500 nA
  I(0) 0.832 nA, I(-5 V) 4.624 uA
  useful ratio 5554.97; V_OL 0.1599 mV
  input-high current 0.832 nA, power 4.16 nW
  input-low power 25.53 pW
Power ratio, V_T +2 to -1 V: 1340
Square-law I(0), V_T +2 V: 1.417 uA
Square-law useful ratio: 11.25
V_T for channel current equal to leak: -0.911 V
Film thickness 10 nm, permittivity 15: I(0) 0.954 uA
Contact 200 kohm each: I(0) 0.921 uA
Surface holes 3.90e+18 /cm3; Fermi gate shift 11.9 mV
350 K, fixed V_T +2.0 V: I(0) 1119.820 nA
350 K, fixed V_T -1.0 V: I(0) 1.369 nA
Drift of V_T from -1.0 to -0.5 V: I(0) 3.688 nA
Gate field: 5 V 1.0, 10 V 2.0 MV/cm
Tunnel barrier 2.5 eV, mass 0.3 m_e, attempt 1e+15 /s
Tunnel exponent 73.9; current estimate 5.4e-29 A
ALL CHECKS PASSED
```
